# Mean squared momentum of the Dirac-Coulomb 1s state by two roads: a program that tests the result

```python
# Result under test: for the Dirac 1s state in V = -Z/r (point nucleus),
#   <p^2> = Z^2 (2 - gamma) / (gamma (2 gamma - 1)),  valid for gamma > 1/2,
# where gamma = sqrt(1 - (Z alpha)^2). Hartree atomic units, c = 1/alpha.
# Upper spinor: G(r) chi; lower spinor: i F(r) (sigma.rhat) chi.
# The energy E = gamma c^2 includes the rest energy c^2.
import numpy as np
import sympy as sp
from scipy.constants import fine_structure
from scipy.special import gamma as Gamma

c = 1.0 / fine_structure


def gamma_of(Z):
    return np.sqrt(1.0 - (Z / c) ** 2)


def p2_formula(Z):
    g = gamma_of(Z)
    return Z**2 * (2 - g) / (g * (2 * g - 1))


def radial_state(Z, r):
    """Normalized G, F and their radial derivatives."""
    g = gamma_of(Z)
    norm = np.sqrt((2 * Z) ** (2 * g + 1) / Gamma(2 * g + 1))
    R = norm * r ** (g - 1) * np.exp(-Z * r)
    dR = ((g - 1) / r - Z) * R
    a, b = np.sqrt((1 + g) / 2), np.sqrt((1 - g) / 2)
    return a * R, b * R, a * dR, b * dR


def radial_means(Z, log_start=-110.0):
    """Quadrature on a logarithmic grid, r = exp(s)/Z."""
    step = 0.01
    r = np.exp(np.arange(log_start, 5.0, step)) / Z
    G, F, dG, dF = radial_state(Z, r)
    weight = step * r**3              # r^2 dr = r^3 ds
    density = G**2 + F**2
    E = gamma_of(Z) * c**2
    cross = (dF + 2 * F / r) * G + dG * F
    return {
        "norm": np.sum(weight * density),
        "inv_r": np.sum(weight * density / r),
        "inv_r2": np.sum(weight * density / r**2),
        "upper": np.sum(weight * dG**2),
        "lower_radial": np.sum(weight * dF**2),
        "centrifugal": np.sum(weight * 2 * F**2 / r**2),
        "EV2": np.sum(weight * density * (E + Z / r) ** 2),
        "cross": np.sum(weight * cross),
        "cross_abs": np.sum(weight * np.abs(cross)),
    }


def momentum_means(Z):
    """Norm and p^2 of upper and lower parts from Bessel transforms."""
    g = gamma_of(Z)
    step = 0.02
    q = np.exp(np.arange(-30.0, 100.0, step))     # q = p/Z
    t = np.arctan(q)
    root = np.sqrt(1 + q**2)
    j0 = Gamma(g + 1) * np.sin((g + 1) * t) / (q * root ** (g + 1))
    j1 = (Gamma(g) * np.sin(g * t) / (q**2 * root**g)
          - Gamma(g + 1) * np.cos((g + 1) * t) / (q * root ** (g + 1)))
    pref = 2 / np.pi * 2 ** (2 * g + 1) / Gamma(2 * g + 1)
    parts = []
    for share, transform in (((1 + g) / 2, j0), ((1 - g) / 2, j1)):
        dens = pref * share * transform**2 * q**3 * step
        parts.append((np.sum(dens), Z**2 * np.sum(dens * q**2)))
    return parts


def check_cartesian(Z):
    """Four-component equation and gradient density at chosen points."""
    g = gamma_of(Z)
    x, y, z = sp.symbols("x y z", real=True)
    r = sp.sqrt(x**2 + y**2 + z**2)
    R = r ** (g - 1) * sp.exp(-Z * r)
    a, b = np.sqrt((1 + g) / 2), np.sqrt((1 - g) / 2)
    psi = [a * R, sp.Integer(0), sp.I * b * R * z / r,
           sp.I * b * R * (x + sp.I * y) / r]
    entries = psi + [sp.diff(comp, v) for comp in psi for v in (x, y, z)]
    evaluate = sp.lambdify((x, y, z), entries, "numpy")
    worst_equation = worst_gradient = 0.0
    for point in ((0.3, -0.5, 0.7), (-1.1, 0.2, 0.4), (0.05, 0.08, -0.03)):
        pos = np.array(point) / Z
        values = np.array(evaluate(*pos), dtype=complex)
        p, d = values[:4], values[4:].reshape(4, 3)

        def sigma_p(u, v):
            return -1j * np.array([u[2] + v[0] - 1j * v[1],
                                   u[0] + 1j * u[1] - v[2]])

        dist = np.linalg.norm(pos)
        kinetic = c * np.concatenate([sigma_p(d[2], d[3]),
                                      sigma_p(d[0], d[1])])
        rest = c**2 * np.array([1, 1, -1, -1]) * p
        residual = kinetic + rest - (Z / dist) * p - g * c**2 * p
        worst_equation = max(worst_equation, np.linalg.norm(residual)
                             / (c**2 * np.linalg.norm(p)))
        G, F, dG, dF = radial_state(Z, dist)
        scale = (G**2 + F**2) / np.sum(np.abs(p) ** 2)
        expected = dG**2 + dF**2 + 2 * F**2 / dist**2
        gradient = scale * np.sum(np.abs(d) ** 2)
        worst_gradient = max(worst_gradient, abs(gradient / expected - 1))
    return worst_equation, worst_gradient


def close(value, target, tol):
    return abs(value - target) <= tol * abs(target)


for Z_test in (20, 78, 100):
    g = gamma_of(Z_test)
    eq_error, grad_error = check_cartesian(Z_test)
    assert eq_error < 1e-11 and grad_error < 1e-11
    m = radial_means(Z_test)
    assert close(m["norm"], 1.0, 1e-10)
    assert close(m["inv_r"], Z_test / g, 1e-10)
    assert close(m["inv_r2"], 2 * Z_test**2 / (g * (2 * g - 1)), 1e-10)
    assert close(m["upper"] + m["lower_radial"],
                 Z_test**2 / (2 * g - 1), 1e-10)
    assert close(m["centrifugal"],
                 2 * Z_test**2 * (1 - g) / (g * (2 * g - 1)), 1e-10)
    direct = m["upper"] + m["lower_radial"] + m["centrifugal"]
    assert close(direct, p2_formula(Z_test), 1e-10)
    # Subtracting c^4 amplifies rounding at small Z, hence 1e-8.
    assert close((m["EV2"] - c**4) / c**2, p2_formula(Z_test), 1e-8)
    assert abs(m["cross"]) < 1e-9 * m["cross_abs"]
    (n_up, p2_up), (n_low, p2_low) = momentum_means(Z_test)
    assert close(n_up, (1 + g) / 2, 1e-9)
    assert close(n_low, (1 - g) / 2, 1e-9)
    assert close(p2_up, (1 + g) / 2 * Z_test**2 / (2 * g - 1), 1e-9)
    assert close(p2_low, Z_test**2 * (1 - g) * (4 + g)
                 / (2 * g * (2 * g - 1)), 1e-9)
    assert close(p2_up + p2_low, p2_formula(Z_test), 1e-9)

# Weak field: <p^2>/Z^2 = 1 + 2 (Z alpha)^2 + higher orders.
weak = radial_means(1)
weak_p2 = weak["upper"] + weak["lower_radial"] + weak["centrifugal"]
weak_coefficient = (weak_p2 - 1) * c**2
assert abs(weak_coefficient - 2) < 1e-3

# Divergence below gamma = 1/2: shrink the inner cutoff a thousandfold.
Z_div = 130
truncated = []
for cutoff in (1e-20, 1e-23):
    m = radial_means(Z_div, np.log(cutoff))
    truncated.append(m["upper"] + m["lower_radial"] + m["centrifugal"])
growth = truncated[1] / truncated[0]
growth_law = 1000 ** (1 - 2 * gamma_of(Z_div))
assert close(growth, growth_law, 1e-5)
Z_limit = np.sqrt(3) / 2 * c
assert p2_formula(118) > 0 and p2_formula(119) < 0

# Worked example: hydrogen-like platinum, point nucleus.
Z = 78
g = gamma_of(Z)
m = radial_means(Z)
direct = m["upper"] + m["lower_radial"] + m["centrifugal"]
from_square = (m["EV2"] - c**4) / c**2
(n_up, p2_up), (n_low, p2_low) = momentum_means(Z)
lower = m["lower_radial"] + m["centrifugal"]

print("Hydrogen-like Pt ion, Dirac 1s, point nucleus")
print(f"Z = {Z}")
print(f"c = {c:.6f} a.u.")
print(f"Z alpha = {Z / c:.6f}")
print(f"gamma = {g:.6f}")
print(f"E with rest energy = {g * c**2:.4f} hartree")
print(f"E minus c^2 = {(g - 1) * c**2:.4f} hartree")
print(f"<1/r>, quadrature = {m['inv_r']:.5f} 1/bohr")
print(f"<1/r^2>, quadrature = {m['inv_r2']:.3f} 1/bohr^2")
print("Direct integration of the squared gradient:")
print(f"upper, radial part = {m['upper']:.3f} a.u.")
print(f"lower, radial part = {m['lower_radial']:.3f} a.u.")
print(f"lower, centrifugal part = {m['centrifugal']:.3f} a.u.")
print(f"<p^2>, direct = {direct:.3f} a.u.")
print("From the mean of (E - V)^2:")
print(f"<(E-V)^2> = {m['EV2']:.2f} hartree^2")
print(f"c^4 = {c**4:.2f} hartree^2")
print(f"difference = {m['EV2'] - c**4:.2f} hartree^2")
print(f"<p^2>, from (E-V)^2 = {from_square:.3f} a.u.")
print("Other roads and comparisons:")
print(f"<p^2>, momentum space = {p2_up + p2_low:.3f} a.u.")
print(f"<p^2>, closed formula = {p2_formula(Z):.3f} a.u.")
print(f"nonrelativistic Z^2 = {Z**2} a.u.")
print(f"ratio <p^2>/Z^2 = {direct / Z**2:.5f}")
print(f"lower share of norm = {100 * n_low:.2f} percent")
print(f"lower share of <p^2> = {100 * lower / direct:.2f} percent")
print(f"rms momentum = {np.sqrt(direct):.4f} a.u.")
print(f"rms momentum = {np.sqrt(direct) / c:.5f} mc")
print("Limits:")
print(f"weak-field coefficient at Z=1 = {weak_coefficient:.5f}")
print(f"Z at which gamma = 1/2: {Z_limit:.3f}")
print(f"formula at Z=118 = {p2_formula(118):.1f} a.u.")
print(f"formula at Z=119 (invalid) = {p2_formula(119):.1f} a.u.")
print(f"gamma at Z={Z_div}: {gamma_of(Z_div):.5f}")
print(f"growth, cutoff/1000, quadrature = {growth:.4f}")
print(f"growth, cutoff/1000, power law = {growth_law:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Hydrogen-like Pt ion, Dirac 1s, point nucleus
Z = 78
c = 137.035999 a.u.
Z alpha = 0.569194
gamma = 0.822204
E with rest energy = 15440.0505 hartree
E minus c^2 = -3338.8146 hartree
<1/r>, quadrature = 94.86701 1/bohr
<1/r^2>, quadrature = 22965.687 1/bohr^2
Direct integration of the squared gradient:
upper, radial part = 8601.926 a.u.
lower, radial part = 839.309 a.u.
lower, centrifugal part = 4083.216 a.u.
<p^2>, direct = 13524.452 a.u.
From the mean of (E - V)^2:
<(E-V)^2> = 606619628.69 hartree^2
c^4 = 352645773.34 hartree^2
difference = 253973855.35 hartree^2
<p^2>, from (E-V)^2 = 13524.452 a.u.
Other roads and comparisons:
<p^2>, momentum space = 13524.452 a.u.
<p^2>, closed formula = 13524.452 a.u.
nonrelativistic Z^2 = 6084 a.u.
ratio <p^2>/Z^2 = 2.22295
lower share of norm = 8.89 percent
lower share of <p^2> = 36.40 percent
rms momentum = 116.2947 a.u.
rms momentum = 0.84864 mc
Limits:
weak-field coefficient at Z=1 = 2.00016
Z at which gamma = 1/2: 118.677
formula at Z=118 = 2415009.6 a.u.
formula at Z=119 (invalid) = -5226220.8 a.u.
gamma at Z=130: 0.31631
growth, cutoff/1000, quadrature = 12.6514
growth, cutoff/1000, power law = 12.6514
ALL CHECKS PASSED
```
